Dear Marta,

If the ion beam keeps a surface layer of thickness L fully mixed, the peak of your boron delta layer appears a distance L too shallow, while the mean depth of its signal is the true depth. The derivation below also shows what happens to both statements when the marker is thick, when it lies very near the surface, and when the profile is stopped early.

CONVENTIONS AND PREMISES

I measure thickness by counting silicon. The thickness of a piece of material is its number of Si atoms per area, divided by the number density of Si atoms in the untouched crystal. On this scale, oxygen taken up from the beam adds no thickness, and neither does swelling. The variable z is the thickness removed so far, with z = 0 at the start of bombardment. The marker lies at depth z₀ below the original surface and holds Φ boron atoms per area.

The premises are these.

(a) From z = 0 onwards, the silicon within a thickness L of the current surface forms the mixed layer. L is constant, and the crystal beneath the layer is undisturbed.

(b) The layer is homogenised instantly: the ratio of boron to silicon is the same at every depth within it.

(c) Sputtering removes boron and silicon in the ratio in which they are present. Boron leaves the layer by no other route.

(d) A constant fraction of the sputtered boron is detected, and the signal is plotted against z.

(e) The sample is laterally uniform, and atom numbers are treated as continuous.

(f) The marker starts below the mixed layer: z₀ > L.

THE BALANCE

Let M(z) be the number of boron atoms per area in the mixed layer, and let c be the original boron concentration as a function of original depth. Now remove a further thickness dz.

The layer holds silicon of thickness L, so a fraction dz/L of its silicon leaves. By (b) and (c) the same fraction of its boron leaves, which is M dz/L. At the same time the lower edge of the layer advances from z + L to z + L + dz and takes in c(z + L) dz boron atoms per area. Boron that enters and leaves within the same step contributes at order dz², which vanishes after division by dz as dz → 0. Hence

   dM/dz = c(z + L) − M/L.   (1)

TAKING IN THE MARKER

A delta layer is the limit of a thin box, so I begin with a box of thickness w and concentration Φ/w. Let s be the thickness removed since the upper face of the box met the lower edge of the mixed layer. During the intake, 0 ≤ s ≤ w, equation (1) reads dM/ds = Φ/w − M/L with M = 0 at s = 0. Its solution is

   M = Φ (L/w) [1 − exp(−s/L)].   (2)

To check it, differentiate: dM/ds = (Φ/w) exp(−s/L), and Φ/w − M/L gives the same expression. At the end of the intake, s = w, the layer holds Φ (L/w) [1 − exp(−w/L)]. Since 1 − exp(−w/L) = w/L plus terms of order w², this tends to Φ as w → 0. A delta marker therefore enters complete, with no loss on the way in, at the moment when the lower edge reaches it: z + L = z₀, or z = z₀ − L.

THE RESPONSE

After the intake no more boron arrives, and (1) becomes dM/dz = −M/L. Multiply by exp(z/L) and collect terms: the derivative of M exp(z/L) is zero, so this product keeps the value it had at z = z₀ − L, where M = Φ. Thus

   M(z) = Φ exp[−(z − z₀ + L)/L]   for z > z₀ − L.   (3)

Counting in finite steps gives the same law. Divide a removed thickness s into n equal steps. Each step leaves a fraction 1 − s/(nL) of the boron in the layer, and the product of n such factors tends to exp(−s/L) as n → ∞.

Define the surface signal g(z) as the fraction of the marker's boron that is sputtered per unit of removed thickness. It is the loss term M/L divided by Φ:

   g(z) = (1/L) exp[−(z − z₀ + L)/L]   for z > z₀ − L,
   g(z) = 0                            for z < z₀ − L.   (4)

By (d), the detected signal is proportional to g.

PEAK, AREA, MEAN AND SPREAD

The signal is zero before z = z₀ − L, jumps there to 1/L, and falls from then on. Its peak is therefore at z₀ − L, shifted by L towards the surface.

For the integrals put s = z − z₀ + L, the thickness removed since the marker entered. The area is

   ∫₀^∞ (1/L) exp(−s/L) ds = 1,

so all the boron is eventually sputtered. Integration by parts gives the mean of s:

   ∫₀^∞ (s/L) exp(−s/L) ds = [−s exp(−s/L)]₀^∞ + ∫₀^∞ exp(−s/L) ds = 0 + L.

Since z = z₀ − L + s, the mean of z is

   ⟨z⟩ = z₀ − L + L = z₀.   (5)

A second integration by parts gives ⟨s²⟩ = 2L⟨s⟩ = 2L². The variance is 2L² − L² = L², so the standard deviation of the signal is L.

WHY THE MEAN STAYS

The marker gets a head start of L, because it is caught while it is still L below the surface. Once caught, each boron atom has the chance dz/L of leaving in the next step, however long it has already been in the layer. Its mean wait is L. The same thickness sets both the head start and the wait, and the two cancel.

Continued mixing is essential to this. Suppose the layer were homogenised once, when the marker entered, and then left alone. The boron would be spread evenly from the surface down to L, and the receding surface would collect it at a constant rate over that thickness. The mean wait would be L/2, and the mean signal depth would be z₀ − L/2. Repeated mixing carries surviving atoms back down and supplies the other L/2.

A MARKER OF FINITE THICKNESS

Equation (1) is linear in c and M, so the signals of thin slices add. Each slice has its mean at its own depth. For a box of thickness w centred on z₀, with its upper face deeper than L, the mean signal depth is therefore still z₀.

The peak does move. By (2), M rises throughout the intake, and afterwards it falls. The maximum comes when the lower face of the box, at z₀ + w/2, is taken in, which is at z = z₀ + w/2 − L. The peak shift towards the surface is L − w/2. It equals L in the delta limit.

A MARKER SHALLOWER THAN L

If z₀ < L, premise (f) fails. The first homogenisation, at z = 0, already includes the marker, so M(0) = Φ and

   g(z) = (1/L) exp(−z/L)   for z > 0.

The peak is then at z = 0 and the mean is at L, whatever the value of z₀. Under these premises, two markers that both start inside the mixed layer give the same normalised signal, and their depths cannot be told apart.

STOPPING THE PROFILE EARLY

Return to z₀ > L, and suppose the measurement ends at z = zₑ, beyond the peak. Write X = zₑ − z₀ + L for the thickness removed since the marker entered. The fraction of the dose not yet collected is

   ∫_X^∞ (1/L) exp(−s/L) ds = exp(−X/L) = L g(zₑ).   (6)

The missing dose is thus L times the last signal, in the same normalisation.

The mean of the truncated signal follows from the same integration by parts with upper limit X. The first moment is L − (L + X) exp(−X/L), and the collected area is 1 − exp(−X/L). Their ratio is L − X/[exp(X/L) − 1]. Adding z₀ − L gives

   ⟨z⟩ up to zₑ = z₀ − X/[exp(X/L) − 1].   (7)

A truncated profile gives a mean that is too shallow, and the error vanishes as X/L → ∞.

YOUR BORON LAYER IN NUMBERS

Take a model boron delta layer in silicon, profiled with O₂⁺ at 1000 eV. The marker is at z₀ = 20 nm and holds Φ = 2 × 10¹³ boron atoms per cm². The beam energy enters through L alone, for which I use an assumed value of 3 nm. The results are those of this model. Since z₀ > L, equations (4) to (7) apply.

   Peak position, z₀ − L: 17 nm
   Mean of the complete signal, z₀: 20 nm
   Standard deviation, L: 3 nm
   Peak boron concentration, Φ/L: 6.67 × 10¹⁹ per cm³
   Thickness for a fall to one half, L ln 2: 2.08 nm
   Thickness for a fall to one tenth, L ln 10: 6.91 nm

The concentration refers to the silicon-equivalent volume defined at the start. When the surface reaches the marker's original depth, the signal has fallen to 1/e of its peak, or 36.8 percent, and 63.2 percent of the boron has already been sputtered.

Now stop at zₑ = 30 nm. Then X = 13 nm, and by (6) a fraction of 1.31 percent of the dose is still in the layer. The integrated signal corresponds to 1.97 × 10¹³ atoms per cm² instead of 2 × 10¹³. By (7) the truncated mean is 19.83 nm, which is 0.173 nm too shallow. The peak is too shallow by the full 3 nm.

To use this on your own profile, plot ln g against z. Equation (4) gives a straight tail of slope −1/L, which yields L. If your profile meets premises (a) to (f) and the marker is a delta layer, add L to the peak position to obtain the marker depth, and add L times the last signal to the integral of the signal to obtain a total proportional to the dose.

With best wishes,
Henrik